# Knudsen number in a 100 nm hole at 1 torr: a program that tests the result

```python
"""Knudsen number of a dilute hard-sphere gas in a long cylindrical hole.

Result under test: Kn = mfp / D, with mfp = kT / (sqrt(2) pi d^2 p),
and Kn = (side-wall hits) / (gas collisions) per molecule.
p: pressure, T: temperature, k: Boltzmann constant,
d: molecular diameter, D: hole diameter, mfp: mean free path.
Simulations use reduced units: thermal velocity spread sqrt(kT/m) = 1,
and the molecular or hole diameter = 1.
"""
import numpy as np
from scipy import constants as const


def mean_free_path(pressure, thermal_energy, diameter):
    return thermal_energy / (np.sqrt(2) * np.pi * diameter**2 * pressure)


def relative_speed_ratio():
    """Mean relative speed over mean speed, by midpoint quadrature."""
    step = 0.01
    speed = np.arange(step / 2, 10, step)
    weight = np.sqrt(2 / np.pi) * speed**2 * np.exp(-speed**2 / 2) * step
    a, b = speed[:, None], speed[None, :]
    # average of |v1 - v2| over the angle between the velocities
    angle_mean = ((a + b)**3 - np.abs(a - b)**3) / (6 * a * b)
    return (weight @ angle_mean @ weight) / (weight @ speed)


def simulate_gas_collisions(rng, batches=4, pairs=1_000_000):
    """Collision rate per molecule at unit density, and mean speed."""
    side, duration = 10.0, 0.5
    hits, speed_sum = 0, 0.0
    for _ in range(batches):
        position = rng.uniform(-side / 2, side / 2, (pairs, 3))
        first = rng.normal(size=(pairs, 3))
        second = rng.normal(size=(pairs, 3))
        speed_sum += np.linalg.norm(first, axis=1).sum()
        relative = second - first
        w2 = np.sum(relative**2, axis=1)
        approach = np.sum(position * relative, axis=1)
        gap = np.sum(position**2, axis=1) - 1.0
        disc = approach**2 - w2 * gap
        contact = (-approach - np.sqrt(np.maximum(disc, 0))) / w2
        hits += np.count_nonzero((gap > 0) & (approach < 0)
                                 & (disc >= 0) & (contact <= duration))
    total = batches * pairs
    return hits / total * side**3 / duration, speed_sum / total


def simulate_wall_hits(rng, molecules=1_000_000):
    """Side-wall hit rate per molecule in a cylinder of unit diameter."""
    duration, radius = 3.0, 0.5
    r = radius * np.sqrt(rng.random(molecules))
    velocity = rng.normal(size=(molecules, 2))
    v2 = np.sum(velocity**2, axis=1)
    outward = r * velocity[:, 0]
    root = np.sqrt(outward**2 + v2 * (radius**2 - r**2))
    first_hit = (root - outward) / v2
    between_hits = 2 * root / v2
    later = np.floor((duration - first_hit) / between_hits)
    hits = np.where(first_hit <= duration, 1 + later, 0)
    return hits.mean() / duration


# Given data in SI units
pressure = 1.0 * const.torr
temperature = 500.0
molecule = 0.6e-9
hole = 100e-9
depth = 1e-6

thermal_energy = const.k * temperature
density = pressure / thermal_energy
cross_section = np.pi * molecule**2
mfp = mean_free_path(pressure, thermal_energy, molecule)
knudsen = mfp / hole
dilution = density * molecule**3
number_in_hole = density * np.pi * hole**2 / 4 * depth

# Relative speed: quadrature against sqrt(2)
speed_ratio = relative_speed_ratio()
assert abs(speed_ratio - np.sqrt(2)) < 1e-4

# Mean free path: followed pairs against the formula.
# About 14000 counted collisions give a sampling error near 1 percent.
rng = np.random.default_rng(12345)
gas_rate, mean_speed = simulate_gas_collisions(rng)
mfp_reduced = mean_speed / gas_rate
assert abs(mfp_reduced / mean_free_path(1.0, 1.0, 1.0) - 1) < 0.04

# Side-wall hit rate: followed molecules against mean speed / diameter
wall_rate = simulate_wall_hits(rng)
assert abs(wall_rate / mean_speed - 1) < 0.01

# Kn as a ratio of simulated rates, scaled to the given gas and hole
knudsen_simulated = (wall_rate / hole) / (gas_rate * density * molecule**2)
assert abs(knudsen_simulated / knudsen - 1) < 0.04

# Conditions for the dilute-gas and free-molecular descriptions
assert dilution < 1e-4
assert knudsen > 10

# Regime pressures, checked by inserting them in the mean free path
pressure_kn10 = pressure * knudsen / 10
pressure_kn1 = pressure * knudsen
for p_limit, target in ((pressure_kn10, 10), (pressure_kn1, 1)):
    kn_limit = mean_free_path(p_limit, thermal_energy, molecule) / hole
    assert abs(kn_limit / target - 1) < 1e-12

knudsen_no_root = 1 / (density * cross_section * hole)
knudsen_accessible = mfp / (hole - molecule)
assert abs(knudsen_accessible / knudsen - 1) < 0.01

print(f"Temperature: {temperature:.0f} K")
print(f"Molecular diameter d: {molecule * 1e9:.1f} nm")
print(f"Hole diameter D: {hole * 1e9:.0f} nm")
print(f"Pressure: {pressure / const.torr:.0f} torr")
print(f"Pressure: {pressure:.2f} Pa")
print(f"Boltzmann constant: {const.k:.6e} J/K")
print(f"Thermal energy kT: {thermal_energy:.4e} J")
print(f"Number density n: {density:.4e} m^-3")
print(f"Dilution n d^3: {dilution:.2e} (no unit)")
print(f"Cross-section pi d^2: {cross_section * 1e18:.4f} nm^2")
print(f"Mean relative speed / mean speed, quadrature: {speed_ratio:.5f}")
print(f"Mean free path: {mfp:.4e} m")
print(f"Mean free path: {mfp * 1e6:.2f} micrometre")
print(f"Knudsen number: {knudsen:.1f} (no unit)")
print(f"Simulated mfp * n d^2: {mfp_reduced:.4f} (no unit)")
print(f"Formula mfp * n d^2: {mean_free_path(1, 1, 1):.4f} (no unit)")
print(f"Simulated wall rate * D / mean speed: {wall_rate / mean_speed:.4f}")
print(f"Knudsen number from simulated rates: {knudsen_simulated:.0f}")
print(f"Knudsen number if sqrt(2) is left out: {knudsen_no_root:.1f}")
print(f"Knudsen number with D - d: {knudsen_accessible:.1f}")
print(f"Pressure for Kn = 10: {pressure_kn10 / const.torr:.1f} torr")
print(f"Pressure for Kn = 1: {pressure_kn1 / const.torr:.0f} torr")
print(f"Hole depth for molecule count: {depth * 1e6:.0f} micrometre")
print(f"Mean number of molecules in that hole: {number_in_hole:.0f}")
print("verified")
```

Running it gives:

```
Temperature: 500 K
Molecular diameter d: 0.6 nm
Hole diameter D: 100 nm
Pressure: 1 torr
Pressure: 133.32 Pa
Boltzmann constant: 1.380649e-23 J/K
Thermal energy kT: 6.9032e-21 J
Number density n: 1.9313e+22 m^-3
Dilution n d^3: 4.17e-06 (no unit)
Cross-section pi d^2: 1.1310 nm^2
Mean relative speed / mean speed, quadrature: 1.41421
Mean free path: 3.2373e-05 m
Mean free path: 32.37 micrometre
Knudsen number: 323.7 (no unit)
Simulated mfp * n d^2: 0.2234 (no unit)
Formula mfp * n d^2: 0.2251 (no unit)
Simulated wall rate * D / mean speed: 0.9984
Knudsen number from simulated rates: 321
Knudsen number if sqrt(2) is left out: 457.8
Knudsen number with D - d: 325.7
Pressure for Kn = 10: 32.4 torr
Pressure for Kn = 1: 324 torr
Hole depth for molecule count: 1 micrometre
Mean number of molecules in that hole: 152
verified
```
